## Do the n-type and p-type barriers of one silicide add up to the gap even when the Fermi level is pinned?

I am comparing a silicide contact (think of NiSi) on an n-type and a p-type wafer of the same semiconductor at 77 K. Both wafers are doped to 10¹⁶ cm⁻³. I would expect $\phi_{Bn}+\phi_{Bp}=E_g$ if the metal's work function alone set the barriers. But interface states move both of them. Why should the sum survive, whatever the density of states? And what happens to it when image-force lowering is included?

---

## Answer

The sum survives because pinning moves the Fermi level inside a gap of fixed width. If the interface dipole is the same on both wafers, what one barrier gains the other loses:

$$\phi_{Bn}+\phi_{Bp}=E_g .$$

This holds for the barriers before image-force lowering. If the lowerings are $\lambda_n$ and $\lambda_p$, the barrier tops obey

$$\phi_{Bn}^{\rm top}+\phi_{Bp}^{\rm top}=E_g-\lambda_n-\lambda_p .$$

**Conventions.** Barriers are energies, and $e>0$ is the elementary charge. At the semiconductor side of the interface, $\phi_{Bn}=E_c-E_F$ on the n-type wafer and $\phi_{Bp}=E_F-E_v$ on the p-type wafer. $E_F$ is the metal's Fermi level, there is no applied bias, and $E_g=E_c-E_v$ is the gap at the temperature of the contact. The dipole step $\Delta$ is the rise of the vacuum level, as an electron energy, from the metal to the semiconductor side of the interface.

### Derivation 1: charge balance at the interface

Put a thin layer of thickness $\delta$ and permittivity $\varepsilon_i$ between metal and semiconductor. Let $\Phi_M$ be the metal's work function and $\chi$ the electron affinity. Counting energies from $E_F$ up to the vacuum level and down to each band edge gives

$$\phi_{Bn}=\Phi_M+\Delta_n-\chi,\qquad
\phi_{Bp}=\chi+E_g-\Phi_M-\Delta_p .$$

The subscripts on $\Delta$ label the wafers.

**The dipole.** Let $Q$ be the charge per area on the semiconductor side, interface states included. The metal carries $-Q$, so the field in the layer, counted positive away from the metal, is $-Q/\varepsilon_i$. An electron crossing the layer therefore changes its energy by

$$\Delta=-\frac{e\,\delta\,Q}{\varepsilon_i}.$$

**The interface states.** Take a constant density $D$ per area and energy, neutral when filled up to a level $E_0$ above the valence edge, with a sharp occupation edge at $E_F$. Their charge is $-eD(E_F-E_v-E_0)$. On the n-type wafer $E_F-E_v=E_g-\phi_{Bn}$, and on the p-type wafer it is $\phi_{Bp}$.

Depletion adds a charge $+s_n$ on the n-type wafer and $-s_p$ on the p-type wafer, with $s_n,s_p\ge 0$. With $\gamma=e^2D\delta/\varepsilon_i$, the two balances read

$$\phi_{Bn}=\Phi_M-\chi+\gamma\,(E_g-E_0-\phi_{Bn})-\frac{e\delta s_n}{\varepsilon_i},$$

$$\phi_{Bp}=\chi+E_g-\Phi_M-\gamma\,(\phi_{Bp}-E_0)-\frac{e\delta s_p}{\varepsilon_i}.$$

Collect each barrier on the left and define $S=1/(1+\gamma)$, so that $\gamma S=1-S$:

$$\phi_{Bn}=S(\Phi_M-\chi)+(1-S)(E_g-E_0)-\frac{S e\delta s_n}{\varepsilon_i},$$

$$\phi_{Bp}=S(\chi+E_g-\Phi_M)+(1-S)E_0-\frac{S e\delta s_p}{\varepsilon_i}.$$

Now add them. The work function, the affinity and the neutrality level cancel:

$$\phi_{Bn}+\phi_{Bp}=E_g-\frac{S e\delta}{\varepsilon_i}(s_n+s_p).$$

The last term is $\Delta_p-\Delta_n$, the difference between the two dipoles. Identical dipoles mean that this term is zero. In this model that amounts to leaving the depletion charge out of the interface balance. Then the sum is $E_g$ for every $D$, from no states ($S=1$) to complete pinning ($S\to0$).

The density need not be constant either. Without depletion charge, the position $u=E_F-E_v$ on either wafer solves

$$\chi+E_g-\Phi_M-u=\frac{e^2\delta}{\varepsilon_i}\int_{E_0}^{u}D(E)\,dE .$$

The left side falls with $u$ and the right side does not fall, so there is at most one solution. Both wafers share it: $\phi_{Bp}=u$ and $\phi_{Bn}=E_g-u$.

### Derivation 2: equilibrium of electron–hole pairs

This route needs neither Poisson's equation nor a model of the interface states. It compares carrier densities in a small volume at the semiconductor side of the interface.

For dilute carriers of densities $n$ and $p$, with effective densities of states $N_c$ and $N_v$, the free energy per volume is

$$f=n\left[E_c+kT\left(\ln\frac{n}{N_c}-1\right)\right]+p\left[-E_v+kT\left(\ln\frac{p}{N_v}-1\right)\right].$$

**Step 1: create a pair.** Raise $n$ and $p$ by the same small amount. The pair is neutral, so the local electrostatic energy cancels. An interface state may mediate the process, but it ends in its initial occupation and contributes no net free energy. At equilibrium the change of $f$ vanishes:

$$E_c-E_v+kT\ln\frac{np}{N_cN_v}=0
\quad\Rightarrow\quad np=N_cN_v\,e^{-E_g/kT}.$$

**Step 2: exchange carriers with the metal.** Moving an electron from $E_F$ into the conduction band must also cost no free energy at equilibrium. The same is true for moving an electron from the valence band to $E_F$, which creates a hole. Hence

$$n=N_c\,e^{-(E_c-E_F)/kT},\qquad p=N_v\,e^{-(E_F-E_v)/kT}.$$

**Step 3: compare the wafers.** Call the interface densities $n_1,p_1$ on the n-type wafer and $n_2,p_2$ on the p-type wafer. The barrier $\phi_{Bn}$ fixes $n_1$, and $\phi_{Bp}$ fixes $p_2$. With the same metal and the same dipole, bringing a hole from the metal to the interface costs the same energy on both wafers, so $p_2=p_1$. Step 1, applied to the n-type wafer, then gives

$$n_1p_2=n_1p_1=N_cN_v\,e^{-E_g/kT}.$$

Insert the barriers from step 2:

$$N_cN_v\,e^{-(\phi_{Bn}+\phi_{Bp})/kT}=N_cN_v\,e^{-E_g/kT}.$$

The logarithm gives $\phi_{Bn}+\phi_{Bp}=E_g$. The doping sets which carrier is in the majority deep in the wafer, but it does not enter this relation.

If the dipoles differ, $p_2=p_1e^{(\Delta_p-\Delta_n)/kT}$, and the sum becomes $E_g-(\Delta_p-\Delta_n)$. This is the same correction as in the first derivation.

### Adding the image force

An electron at distance $x$ from the metal is attracted by its image at distance $2x$. Integrating that force from $x$ to infinity gives the energy $-e^2/(16\pi\varepsilon_s x)$, where $\varepsilon_s$ is the semiconductor's permittivity. With a uniform field of magnitude $F$ near the interface, the conduction edge on the n-type wafer becomes

$$E_c(x)=E_F+\phi_{Bn}-eFx-\frac{e^2}{16\pi\varepsilon_s x}.$$

Setting the derivative to zero puts the maximum at $x_m=\sqrt{e/(16\pi\varepsilon_sF)}$. There the two subtracted terms are equal, and together they give the lowering

$$\lambda=\sqrt{\frac{e^3F}{4\pi\varepsilon_s}} .$$

For a hole the same expression holds in hole energy. Each barrier is therefore reduced by its own positive $\lambda$, and the lowerings add instead of cancelling. An experiment that senses the barrier tops returns $E_g-\lambda_n-\lambda_p$ for identical dipoles.

For a fully depleted region with doping $N$ and band bending $U$, Poisson's equation gives $F=\sqrt{2NU/\varepsilon_s}$. Here $U$ is the barrier minus the distance $\zeta$ from the bulk Fermi level to the majority band edge.

### Numbers for a model contact at 77 K

The following parameters are assumed, so the results belong to the model and not to NiSi on silicon:

- gap 1.2 eV, work function 4.7 eV, affinity 4.0 eV;
- neutrality level 0.4 eV above the valence edge;
- interface layer of 0.5 nm with relative permittivity 4;
- semiconductor relative permittivity 12;
- $\zeta=$ 0.05 eV on both wafers.

With identical dipoles, three assumed densities of interface states give:

| $D$ (eV⁻¹ cm⁻²) | $S$ | $\phi_{Bn}$ (eV) | $\phi_{Bp}$ (eV) | Sum (eV) |
|---|---|---|---|---|
| 10¹² | 0.978 | 0.702 | 0.498 | 1.200 |
| 10¹⁴ | 0.307 | 0.769 | 0.431 | 1.200 |
| 10¹⁵ | 0.042 | 0.796 | 0.404 | 1.200 |

The individual barriers move, and the sum stays at the gap.

For the middle row, the image force gives:

| Wafer | $F$ (MV/m) | $x_m$ (nm) | $\lambda$ (meV) | Barrier top (eV) |
|---|---|---|---|---|
| n-type | 4.66 | 2.54 | 23.6 | 0.746 |
| p-type | 3.39 | 2.98 | 20.2 | 0.410 |

The barrier tops add up to 1.156 eV, which is 43.8 meV below the gap.

How much does the identical-dipole premise matter here? Keeping the depletion charge in both balances of the first derivation, and solving them self-consistently for the middle row, makes the sum before image-force lowering fall short of the gap by 3.7 meV. In this model that is less than the combined image-force lowering.

### What each route assumes

**Both routes** assume the same metal, the same gap at the interface on both wafers, thermal equilibrium and identical interface dipoles.

**Derivation 1** also assumes a planar layer with a definite permittivity, and interface states whose charge follows from a sharp occupation edge at $E_F$. The closed formula with $S$ takes $D$ constant in energy. In return, this route gives each barrier separately and shows how depletion charge makes the dipoles differ.

**Derivation 2** also assumes dilute carriers, so both barriers must be large compared with $kT$. In the middle row the smaller one is 64.9 $kT$. This route needs no layer thickness and no distribution of interface states, but it takes the equality of the dipoles as given.

**The image-force extension** adds a uniform field out to $x_m$, full depletion, and an image plane at the interface, with the layer's thickness left out of the image energy.